# Square-root saturation analysis of transistors with density-dependent mobility: a numerical check

```python
"""
Result under test: in a transistor whose local mobility is mu(u) = K*u**gamma,
the saturation analysis  mu_sat = (2L/(W C)) * (d sqrt(I)/d VG)**2
returns (1 + gamma/2) times the mobility at the source end of the channel.

Symbols: u local overdrive (sheet charge = C*u), V = VG - VT source overdrive,
W, L channel width and length, C insulator capacitance per area, I current,
T0 width of an exponential tail of states as a temperature.
Lengths in cm, C in F/cm2, mobility in cm2/Vs; hole-device signs are dropped.
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import quad
from scipy.optimize import brentq
from scipy.special import expit

# ---------------- inputs of the example (rough typical values) ----------------
WIDTH, LENGTH = 0.1, 50e-4
OXIDE_CM = 200e-7
EPS0_CM = const.epsilon_0 / 100.0
CAP = 3.9 * EPS0_CM / OXIDE_CM
VT, VG, VD = 5.0, 45.0, 60.0
V = VG - VT
MU_SOURCE = 0.1
TEMP, T0 = 300.0, 480.0
GAMMA = T0 / TEMP - 1.0
KB_EV = const.k / const.e
PHI0 = KB_EV * T0


def mobility(u, gamma=GAMMA):
    return MU_SOURCE * (u / V) ** gamma


def channel_current(v, mu=mobility, vd=np.inf):
    """Gradual-channel current by quadrature over the channel potential."""
    top = min(v, vd)
    area = quad(lambda p: mu(v - p) * (v - p), 0.0, top,
                epsabs=0.0, epsrel=1e-11, limit=200)[0]
    return WIDTH * CAP / LENGTH * area


def derivative(func, x, h=0.05):
    return (func(x + h) - func(x - h)) / (2 * h)


def slope_mobility(current, v):
    """Square-root saturation analysis applied to a current function."""
    slope = derivative(lambda s: np.sqrt(current(s)), v)
    return 2 * LENGTH / (WIDTH * CAP) * slope ** 2


# ---------------- main result, several exponents ----------------
for g in (-0.3, 0.0, 0.6, 1.5):
    mu_g = lambda u, g=g: mobility(u, g)
    for v in (15.0, 40.0):
        ratio = slope_mobility(lambda s: channel_current(s, mu_g), v) / mu_g(v)
        assert abs(ratio - (1 + g / 2)) < 2e-5
        closed = WIDTH * CAP * mu_g(v) * v ** 2 / (LENGTH * (g + 2))
        assert abs(channel_current(v, mu_g) / closed - 1) < 1e-8


# ---------------- second road: march the continuity equation in space --------
def marched_overdrive(current, gamma, cells=1000):
    """Source overdrive that carries a given current; starts at pinch-off."""
    step = current * LENGTH / cells / (WIDTH * CAP)
    u = 0.0
    for _ in range(cells):
        def balance(s, u=u):
            mid = 0.5 * (u + s)
            return mobility(mid, gamma) * mid * (s - u) - step
        u = brentq(balance, u, u + 100.0)
    return u


marched_ratio = {}
for g in (0.6, 1.5):
    i_mid = 2e-5
    v_low, v_mid, v_high = [marched_overdrive(i_mid * f, g)
                            for f in (0.99, 1.0, 1.01)]
    slope = (np.sqrt(1.01 * i_mid) - np.sqrt(0.99 * i_mid)) / (v_high - v_low)
    mu_marched = 2 * LENGTH / (WIDTH * CAP) * slope ** 2
    marched_ratio[g] = mu_marched / mobility(v_mid, g)
    # tolerance: first-order error of the cell next to pinch-off
    assert abs(marched_ratio[g] / (1 + g / 2) - 1) < 2e-3

# ---------------- general ratio, mobility that is not a power law ------------
mu_odd = lambda u: 0.02 + 0.05 * np.tanh(u / 20.0)
mean_odd = 2 / V ** 2 * quad(lambda u: mu_odd(u) * u, 0, V)[0]
odd_ratio = slope_mobility(lambda s: channel_current(s, mu_odd), V) / mu_odd(V)
assert abs(odd_ratio - mu_odd(V) / mean_odd) < 2e-5

# ---------------- other estimators ----------------
I_SAT = channel_current(V)
mu_sat = slope_mobility(channel_current, V)
mu_ratio = 2 * LENGTH * I_SAT / (WIDTH * CAP * V ** 2)
transconductance = derivative(channel_current, V)
mu_direct = LENGTH * transconductance / (WIDTH * CAP * V)
assert abs(mu_ratio * (1 + GAMMA / 2) / MU_SOURCE - 1) < 1e-8
assert abs(mu_direct / MU_SOURCE - 1) < 1e-5


def linear_mobility(vd):
    gm = derivative(lambda s: channel_current(s, vd=vd), V)
    return LENGTH * gm / (WIDTH * CAP * vd)


assert abs(linear_mobility(0.01) / MU_SOURCE - (1 + GAMMA)) < 1e-3
uniform = lambda s: WIDTH * CAP / (2 * LENGTH) * mobility(s) * s ** 2
uniform_factor = slope_mobility(uniform, V) / MU_SOURCE
assert abs(uniform_factor - (1 + GAMMA / 2) ** 2) < 2e-5

root_slope = derivative(lambda s: np.sqrt(channel_current(s)), V)
vt_tangent = VG - np.sqrt(I_SAT) / root_slope
assert abs(vt_tangent - (VT + GAMMA * V / (GAMMA + 2))) < 1e-3

gates = np.linspace(25.0, 45.0, 21)
roots = np.sqrt([channel_current(x - VT) for x in gates])
fit_slope, fit_cut = np.polyfit(gates, roots, 1)
mu_fit = 2 * LENGTH / (WIDTH * CAP) * fit_slope ** 2
vt_fit = -fit_cut / fit_slope
mu_middle = mobility(gates.mean() - VT)


# ---------------- origin of gamma: exponential tail, Fermi filling -----------
def tail_filling(ef, temp):
    """Filled fraction of a tail below a band edge at zero energy (eV)."""
    kt = KB_EV * temp
    f = lambda e: np.exp(e / PHI0) / PHI0 * expit((ef - e) / kt)
    return quad(f, -40 * PHI0, 0.0, points=[ef], limit=300,
                epsabs=0.0, epsrel=1e-10)[0]


def tail_exponent(ef, temp, h=1e-3):
    """Exponent of (mobile density / trapped density) against trapped density."""
    dlog = np.log(tail_filling(ef + h, temp) / tail_filling(ef - h, temp))
    return 2 * h / (KB_EV * temp) / dlog - 1


assert abs(tail_exponent(-0.6, TEMP) - GAMMA) < 1e-3
STATES = 2e14
density = CAP * V / const.e
fermi = brentq(lambda e: tail_filling(e, TEMP) - density / STATES, -0.6, -0.01)
gamma_filled = tail_exponent(fermi, TEMP)

# ---------------- neglected effects, each through the same analysis ----------
# factors are relative to MU_SOURCE, the mobility at the nominal overdrive V
R_SOURCE = 5e3 / WIDTH
closed_current = lambda s: I_SAT * (s / V) ** (GAMMA + 2)


def contact_current(v):
    return brentq(lambda i: i - closed_current(v - i * R_SOURCE),
                  0.0, v / R_SOURCE, xtol=1e-18)


i_contact = contact_current(V)
factor_contact = slope_mobility(contact_current, V) / MU_SOURCE
g_inner = (GAMMA + 2) * i_contact / (V - i_contact * R_SOURCE)
predicted = ((1 + GAMMA / 2) * (1 - i_contact * R_SOURCE / V) ** GAMMA
             / (1 + g_inner * R_SOURCE) ** 2)
assert abs(factor_contact - predicted) < 1e-4
assert VD - i_contact * R_SOURCE > V      # still saturated, equal drain contact

DRIFT_V = 1.0
drift = DRIFT_V / V
factor_drift = slope_mobility(
    lambda s: channel_current(s * (1 - drift)), V) / MU_SOURCE
assert abs(factor_drift
           - (1 + GAMMA / 2) * (1 - drift) ** (GAMMA + 2)) < 1e-4

PINCH_CM_PER_V = 0.03e-4
pinch_length = PINCH_CM_PER_V * (VD - V)
factor_pinch = slope_mobility(
    lambda s: channel_current(s) / (1 - PINCH_CM_PER_V * (VD - s) / LENGTH),
    V) / MU_SOURCE

mu_diffusive = lambda u: mobility(u) * (1 + PHI0 / u)
i_diffusive = channel_current(V, mu_diffusive)
diffusion_gain = i_diffusive / I_SAT - 1
assert abs(diffusion_gain - PHI0 * (GAMMA + 2) / ((GAMMA + 1) * V)) < 1e-7
factor_diffusion = slope_mobility(
    lambda s: channel_current(s, mu_diffusive), V) / MU_SOURCE

HOP_CM = 1.5e-7
lateral_field = V / LENGTH
x_hop = HOP_CM * lateral_field / (2 * KB_EV * TEMP)
field_gain = np.sinh(x_hop) / x_hop - 1

LAYER_CM = 1.6e-7
depth = 2 * 3.0 * EPS0_CM * PHI0 / (CAP * V)
outside_layer = 1 / (1 + LAYER_CM / depth)
assert depth < LAYER_CM

oxide_field = VG / OXIDE_CM
BARRIER_EV, MASS_RATIO = 3.0, 0.5
wkb = (4 * np.sqrt(2 * MASS_RATIO * const.m_e) * (BARRIER_EV * const.e) ** 1.5
       / (3 * const.hbar * const.e * oxide_field * 100))
assert oxide_field < 10e6 and wkb > 50

# ---------------- printed numbers ----------------
print(f"W = {WIDTH*1e4:.0f} um, L = {LENGTH*1e4:.0f} um")
print(f"oxide thickness = {OXIDE_CM*1e7:.0f} nm")
print(f"capacitance C = {CAP*1e9:.2f} nF/cm2")
print(f"VT = {VT:.0f} V, VG = {VG:.0f} V, VD = {VD:.0f} V, V = {V:.0f} V")
print(f"T = {TEMP:.0f} K, T0 = {T0:.0f} K, gamma = {GAMMA:.3f}")
print(f"source-end mobility = {MU_SOURCE:.4f} cm2/Vs")
print(f"source hole density = {density:.3e} cm^-2")
print(f"source sheet charge = {CAP*V*1e6:.3f} uC/cm2")
print(f"saturation current = {I_SAT*1e6:.2f} uA")
print(f"transconductance dI/dVG = {transconductance*1e6:.3f} uA/V")
print(f"square-root mobility = {mu_sat:.4f} cm2/Vs")
print(f"overestimate factor = {mu_sat/MU_SOURCE:.4f}")
print(f"factor, marched channel, gamma 0.6 = {marched_ratio[0.6]:.4f}")
print(f"factor, marched channel, gamma 1.5 = {marched_ratio[1.5]:.4f}")
print(f"factor, non-power-law test mobility = {odd_ratio:.4f}")
print(f"ratio (mean) mobility = {mu_ratio:.4f} cm2/Vs")
print(f"direct estimate from dI/dVG = {mu_direct:.4f} cm2/Vs")
print(f"linear-regime mobility, VD 1 V = {linear_mobility(1.0):.4f} cm2/Vs")
print(f"factor if mobility uniform in channel = {uniform_factor:.4f}")
print(f"tangent threshold = {vt_tangent:.2f} V")
print(f"line fit, VG {gates[0]:.0f} to {gates[-1]:.0f} V: {mu_fit:.4f} cm2/Vs")
print(f"line-fit threshold = {vt_fit:.2f} V")
print(f"true mobility at mid-range VG = {mu_middle:.4f} cm2/Vs")
print(f"line fit / true at mid-range = {mu_fit/mu_middle:.4f}")
print(f"line fit / true at top of range = {mu_fit/MU_SOURCE:.4f}")
print(f"assumed tail states = {STATES:.1e} cm^-2")
print(f"tail filling = {100*density/STATES:.2f} %")
print(f"Fermi level from band edge = {abs(fermi):.3f} eV")
print(f"local exponent at this filling = {gamma_filled:.3f}")
for temp in (280.0, 340.0):
    g_t = T0 / temp - 1
    print(f"T = {temp:.0f} K: gamma = {g_t:.3f}, factor = {1+g_t/2:.3f}")
print(f"assumed source resistance = {R_SOURCE/1e3:.0f} kohm")
print(f"current with contact = {i_contact*1e6:.2f} uA")
print(f"source contact drop = {i_contact*R_SOURCE:.2f} V")
print(f"factor with contact = {factor_contact:.4f}")
print(f"assumed threshold drift in sweep = {DRIFT_V:.1f} V")
print(f"factor with drift = {factor_drift:.4f}")
print(f"assumed pinch-off rate = {PINCH_CM_PER_V*1e7:.0f} nm/V")
print(f"pinched length = {pinch_length*1e4:.2f} um")
print(f"factor with channel shortening = {factor_pinch:.4f}")
print(f"tail width kT0 = {PHI0*1e3:.1f} meV")
print(f"diffusion adds to current = {100*diffusion_gain:.3f} %")
print(f"factor with diffusion = {factor_diffusion:.4f}")
print(f"mean lateral field = {lateral_field/1e6:.4f} MV/cm")
print(f"assumed hop length = {HOP_CM*1e7:.1f} nm")
print(f"field gain of mobility = {100*field_gain:.4f} %")
print(f"continuum charge depth = {depth*1e7:.2f} nm")
print(f"assumed layer thickness = {LAYER_CM*1e7:.1f} nm")
print(f"source-end charge outside first layer = {100*outside_layer:.1f} %")
print(f"oxide field at source = {oxide_field/1e6:.2f} MV/cm")
print(f"assumed barrier = {BARRIER_EV:.1f} eV, mass = {MASS_RATIO:.1f} m_e")
print(f"tunnelling exponent = {wkb:.0f}")
print("done: every assertion held")
```

Running it gives:

```
W = 1000 um, L = 50 um
oxide thickness = 200 nm
capacitance C = 17.27 nF/cm2
VT = 5 V, VG = 45 V, VD = 60 V, V = 40 V
T = 300 K, T0 = 480 K, gamma = 0.600
source-end mobility = 0.1000 cm2/Vs
source hole density = 4.311e+12 cm^-2
source sheet charge = 0.691 uC/cm2
saturation current = 21.25 uA
transconductance dI/dVG = 1.381 uA/V
square-root mobility = 0.1300 cm2/Vs
overestimate factor = 1.3000
factor, marched channel, gamma 0.6 = 1.2998
factor, marched channel, gamma 1.5 = 1.7489
factor, non-power-law test mobility = 1.1207
ratio (mean) mobility = 0.0769 cm2/Vs
direct estimate from dI/dVG = 0.1000 cm2/Vs
linear-regime mobility, VD 1 V = 0.1588 cm2/Vs
factor if mobility uniform in channel = 1.6900
tangent threshold = 14.23 V
line fit, VG 25 to 45 V: 0.1088 cm2/Vs
line-fit threshold = 11.68 V
true mobility at mid-range VG = 0.0841 cm2/Vs
line fit / true at mid-range = 1.2932
line fit / true at top of range = 1.0882
assumed tail states = 2.0e+14 cm^-2
tail filling = 2.16 %
Fermi level from band edge = 0.188 eV
local exponent at this filling = 0.654
T = 280 K: gamma = 0.714, factor = 1.357
T = 340 K: gamma = 0.412, factor = 1.206
assumed source resistance = 50 kohm
current with contact = 19.90 uA
source contact drop = 1.00 V
factor with contact = 1.1261
assumed threshold drift in sweep = 1.0 V
factor with drift = 1.2172
assumed pinch-off rate = 30 nm/V
pinched length = 0.60 um
factor with channel shortening = 1.2913
tail width kT0 = 41.4 meV
diffusion adds to current = 0.168 %
factor with diffusion = 1.3005
mean lateral field = 0.0080 MV/cm
assumed hop length = 1.5 nm
field gain of mobility = 0.0090 %
continuum charge depth = 0.32 nm
assumed layer thickness = 1.6 nm
source-end charge outside first layer = 16.6 %
oxide field at source = 2.25 MV/cm
assumed barrier = 3.0 eV, mass = 0.5 m_e
tunnelling exponent = 112
done: every assertion held
```
